# Averaged Radiative Lifetime of Hydrogen Shells and the 4.5-Power Law: verification in Python

```python
"""
Averaged radiative lifetime of hydrogen shells (nonrelativistic, infinite
nuclear mass, electric-dipole emission, equal population of all sublevels).

Result under test: the shell-averaged Kramers rate is
    A_n = (C/n^5) * Lam(n),
    Lam(n) = 3/2 H(n-1) + 1/2 H(n) - 1/2 H(2n-1)
           ~ 3/2 ln n + 3/2 gamma - 1/2 ln 2 - 3/(8n),
so tau_n = 1/A_n grows as n^5/ln n, with a local exponent near 4.5 at
moderate n.  H(k) is the harmonic number, gamma is Euler's constant and
C = 16/(3 sqrt(3) pi) in units of alpha^3 * (atomic unit of rate).
Rates are kept in that unit until they are printed.
Exact rates come from hydrogen radial functions u = r R(r).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, gammaln, kv, roots_laguerre

C = 16 / (3 * np.sqrt(3) * np.pi)
atomic_time = const.physical_constants["atomic unit of time"][0]
rate_unit = const.fine_structure**3 / atomic_time      # in 1/s

# ---------- classical radiation on a parabolic orbit ----------
# Fourier integrals along the contour sigma = s + i/2, where they converge.
s = np.linspace(-15, 15, 60001)
sigma = s + 0.5j
for xi in (0.3, 1.0, 2.5):
    wave = np.exp(1.5j * xi * (sigma + sigma**3 / 3))
    first = np.sum(wave) * (s[1] - s[0])
    second = np.sum(sigma * wave) * (s[1] - s[0])
    assert abs(first - 2 / np.sqrt(3) * kv(1 / 3, xi)) < 1e-8
    assert abs(second - 2j / np.sqrt(3) * kv(2 / 3, xi)) < 1e-8


def shell_power_density(omega, n):
    """Radiated power per unit angular frequency, averaged over L."""
    def integrand(L):
        xi = omega * L**3 / 3
        energy = (8 * omega**2 * L**4 / (9 * np.pi)
                  * (kv(1 / 3, xi)**2 + kv(2 / 3, xi)**2))
        return energy * 2 * L / n**2 / (2 * np.pi * n**3)
    L_max = (90 / omega)**(1 / 3)
    return quad(integrand, 1e-8, L_max, epsabs=0, epsrel=1e-9, limit=200)[0]


flat = 8 / (3 * np.sqrt(3) * np.pi)
power_low = shell_power_density(0.003, 30) * 30**5
power_high = shell_power_density(0.1, 30) * 30**5
assert abs(power_low / flat - 1) < 1e-6
assert abs(power_high / flat - 1) < 1e-6


# ---------- sum of Kramers rates ----------
def kramers_rate(n, lower):
    return C / (n**3 * lower * (n**2 - lower**2))


def kramers_bracket(n):
    """Direct sum over lower shells, times n^5/C."""
    lower = np.arange(1, n, dtype=float)
    return np.sum(kramers_rate(float(n), lower)) * float(n)**5 / C


def harmonic(k):
    return np.sum(1 / np.arange(1, k + 1, dtype=float))


constant = 1.5 * np.euler_gamma - 0.5 * np.log(2)
kappa = np.exp(constant / 1.5)
for n in (2, 3, 7, 30, 200):
    closed = 1.5 * harmonic(n - 1) + 0.5 * harmonic(n) \
        - 0.5 * harmonic(2 * n - 1)
    assert abs(kramers_bracket(n) - closed) < 1e-11
for n in (100, 1000, 10000):
    series = 1.5 * np.log(n) + constant - 3 / (8 * n)
    assert abs(kramers_bracket(n) - series) < 1 / n**2 + 1e-10


# ---------- exact dipole rates ----------
def radial_u(n, l, r):
    rho = 2 * r / n
    log_factor = (0.5 * (gammaln(n - l) - gammaln(n + l + 1)) - np.log(n)
                  + (l + 1) * np.log(rho) - rho / 2)
    return np.exp(log_factor) * eval_genlaguerre(n - l - 1, 2.0 * l + 1, rho)


def exact_rates(n):
    """Return averaged rates to each lower shell and total rate of each l."""
    x, w = roots_laguerre(n + 2)
    weight = w * np.exp(x)
    to_shell, by_l = np.zeros(n), np.zeros(n)
    for m in range(1, n):
        scale = 1 / (1 / n + 1 / m)
        r = x * scale
        upper = radial_u(n, np.arange(m + 1)[:, None], r)
        lower = radial_u(m, np.arange(m)[:, None], r)
        kernel = weight * r * scale
        l_falls = np.sum(upper[1:] * lower * kernel, axis=1)
        l_rises = np.sum(upper[:m - 1] * lower[1:] * kernel, axis=1)
        strength = np.zeros(n)
        strength[1:m + 1] += np.arange(1, m + 1) * l_falls**2
        strength[:m - 1] += np.arange(1, m) * l_rises**2
        omega = 0.5 * (1 / m**2 - 1 / n**2)
        part = 4 / 3 * omega**3 * strength
        to_shell[m] = np.sum(part) / n**2
        by_l += part / (2 * np.arange(n) + 1)
    return to_shell, by_l


# Quadrature check within one shell: |<n l|r|n l-1>| = 3/2 n sqrt(n^2-l^2)
n_big = 80
x, w = roots_laguerre(n_big + 2)
r = x * n_big / 2
u = radial_u(n_big, np.arange(n_big)[:, None], r)
computed = np.abs(np.sum(u[1:] * u[:-1] * r * w * np.exp(x), axis=1))
computed *= n_big / 2
l_values = np.arange(1, n_big)
known = 1.5 * n_big * np.sqrt(n_big**2 - l_values**2)
assert np.max(np.abs(computed / known - 1)) < 1e-7

shells = list(range(2, 41)) + [n_big]
exact = {n: exact_rates(n) for n in shells}
# The 2p-1s radial integral squared is 2^15/3^9.
lyman = 4 / 3 * (3 / 8)**3 / 3 * 2**15 / 3**9
assert abs(exact[2][1][1] / lyman - 1) < 1e-10

bracket = {n: np.sum(exact[n][0]) * n**5 / C for n in shells}
tau_exact = {n: 1 / (np.sum(exact[n][0]) * rate_unit) for n in shells}
tau_kramers = {n: n**5 / (C * kramers_bracket(n) * rate_unit)
               for n in shells}


def gaunt(n, m):
    return exact[n][0][m] / kramers_rate(n, m)


# Kramers rates are good between the two ends, worse at the ends.
assert abs(gaunt(80, 30) - 1) < 0.04
assert gaunt(80, 1) < gaunt(80, 5) < gaunt(80, 30)
assert gaunt(80, 79) < gaunt(80, 75) < gaunt(80, 50)

# The exact rates have the same coefficient 3/2 of the logarithm.
log_slope = (bracket[80] - bracket[40]) / np.log(2)
assert abs(log_slope - 1.5) < 0.02
deficit = {n: kramers_bracket(n) - bracket[n] for n in (10, 20, 40, 80)}
assert abs(deficit[80] - deficit[40]) < abs(deficit[40] - deficit[20])
assert abs(deficit[40] - deficit[20]) < abs(deficit[20] - deficit[10])


# ---------- effective exponents ----------
def exponent(tau, n_low, n_high):
    return np.log(tau[n_high] / tau[n_low]) / np.log(n_high / n_low)


for n in (10, 20, 30):
    local = exponent(tau_kramers, n - 1, n + 1)
    assert abs(local - (5 - 1 / np.log(kappa * n))) < 0.02

window = np.arange(5, 16)
log_n = np.log(window)
log_tau = np.log([tau_exact[n] for n in window])
fit = np.polyfit(log_n, log_tau, 1)
misfit = np.max(np.abs(np.exp(log_tau - np.polyval(fit, log_n)) - 1))
fit_kramers = np.polyfit(log_n, np.log([tau_kramers[n] for n in window]), 1)
assert abs(fit[0] - 4.5) < 0.05
assert misfit < 0.06
extrapolated = np.exp(np.polyval(fit, np.log(80)))
assert extrapolated < tau_exact[80]
assert exponent(tau_exact, 40, 80) > exponent(tau_exact, 9, 11) > 4.5


def first_above(tau):
    return next(n for n in range(3, 40) if exponent(tau, n - 1, n + 1) > 4.5)


# Arithmetic mean of the separate lifetimes: n^5 without a logarithm.
mean_tau = {}
for n in (20, 30, 40, 80):
    l = np.arange(n)
    mean_tau[n] = np.sum((2 * l + 1) / exact[n][1]) / n**2 / rate_unit
mean_exponent = exponent(mean_tau, 40, 80)
assert abs(mean_exponent - 5) < 0.1
assert mean_exponent > exponent(tau_exact, 40, 80) + 0.1

# ---------- printed numbers ----------
print(f"alpha^3 / atomic time = {rate_unit:.5e} 1/s")
print(f"C in that unit = {C:.5f};  C = {C * rate_unit:.5e} 1/s")
print(f"flat power density * n^5 (alpha^3 a.u.): formula {flat:.5f}")
print(f"  by quadrature, omega=0.003 a.u.: {power_low:.5f}")
print(f"  by quadrature, omega=0.1 a.u.:   {power_high:.5f}")
print(f"Kramers constant 3/2 gamma - 1/2 ln 2 = {constant:.4f}")
print(f"kappa = {kappa:.4f};  exp(2)/kappa = {np.exp(2) / kappa:.2f}")
print("n, bracket Kramers, bracket exact, tau Kramers (s), tau exact (s)")
for n in (2, 3, 5, 8, 10, 15, 20, 30, 40, 80):
    print(f"{n:3d} {kramers_bracket(n):7.4f} {bracket[n]:7.4f} "
          f"{tau_kramers[n]:.4e} {tau_exact[n]:.4e}")
print("Gaunt factors (exact rate / Kramers rate), n=80 to n':")
for m in (1, 5, 30, 50, 75, 79):
    print(f"  n'={m:2d}: {gaunt(80, m):.4f}")
print(f"slope of exact bracket in ln n, 40 to 80: {log_slope:.4f}")
for n in (40, 80):
    print(f"exact bracket - 3/2 ln n at n={n}: "
          f"{bracket[n] - 1.5 * np.log(n):.4f}")
print("local exponent: n, Kramers sum, exact rates, 5-1/ln(kappa n)")
for n in (3, 5, 8, 10, 15, 20, 30):
    print(f"{n:3d} {exponent(tau_kramers, n - 1, n + 1):.3f} "
          f"{exponent(tau_exact, n - 1, n + 1):.3f} "
          f"{5 - 1 / np.log(kappa * n):.3f}")
print(f"exponent of exact tau, 40 to 80: {exponent(tau_exact, 40, 80):.3f}")
print(f"first n with exponent > 4.5: Kramers {first_above(tau_kramers)}, "
      f"exact {first_above(tau_exact)}")
print(f"power fit n=5..15: exact {fit[0]:.3f}, Kramers {fit_kramers[0]:.3f}")
print(f"largest misfit of exact power fit: {100 * misfit:.1f} %")
print(f"fit extrapolated to n=80: {extrapolated:.4e} s, "
      f"ratio to exact {extrapolated / tau_exact[80]:.3f}")
leading = 30**5 / (1.5 * C * np.log(30) * rate_unit)
print(f"n=30 tau from leading logarithm alone: {leading:.4e} s")
total_30 = np.sum(exact[30][0])
print(f"n=30 exact branching to n'=1: {exact[30][0][1] / total_30:.4f}")
print(f"n=30 exact branching to n'=29: {exact[30][0][29] / total_30:.4f}")
print(f"n=30 arithmetic mean of lifetimes: {mean_tau[30]:.4e} s")
print(f"exponent of arithmetic mean, 40 to 80: {mean_exponent:.3f}")
print("success")
```

Printed output:

```
alpha^3 / atomic time = 1.60650e+10 1/s
C in that unit = 0.98014;  C = 1.57460e+10 1/s
flat power density * n^5 (alpha^3 a.u.): formula 0.49007
  by quadrature, omega=0.003 a.u.: 0.49007
  by quadrature, omega=0.1 a.u.:   0.49007
Kramers constant 3/2 gamma - 1/2 ln 2 = 0.5192
kappa = 1.4136;  exp(2)/kappa = 5.23
n, bracket Kramers, bracket exact, tau Kramers (s), tau exact (s)
  2  1.3333  0.9554 1.5242e-09 2.1271e-09
  3  2.0250  1.5418 7.6210e-09 1.0009e-08
  5  2.8522  2.2946 6.9583e-08 8.6492e-08
  8  3.5891  2.9941 5.7982e-07 6.9504e-07
 10  3.9341  3.3274 1.6143e-06 1.9086e-06
 15  4.5556  3.9341 1.0586e-05 1.2259e-05
 20  4.9937  4.3651 4.0697e-05 4.6558e-05
 30  5.6084  4.9728 2.7517e-04 3.1034e-04
 40  6.0431  5.4042 1.0761e-03 1.2034e-03
 80  7.0876  6.4437 2.9362e-02 3.2296e-02
Gaunt factors (exact rate / Kramers rate), n=80 to n':
  n'= 1: 0.7973
  n'= 5: 0.9354
  n'=30: 0.9769
  n'=50: 0.9751
  n'=75: 0.9241
  n'=79: 0.7785
slope of exact bracket in ln n, 40 to 80: 1.4997
exact bracket - 3/2 ln n at n=40: -0.1292
exact bracket - 3/2 ln n at n=80: -0.1293
local exponent: n, Kramers sum, exact rates, 5-1/ln(kappa n)
  3 4.096 3.960 4.308
  5 4.433 4.342 4.489
  8 4.566 4.499 4.588
 10 4.607 4.549 4.622
 15 4.665 4.619 4.673
 20 4.696 4.657 4.701
 30 4.730 4.698 4.733
exponent of exact tau, 40 to 80: 4.746
first n with exponent > 4.5: Kramers 7, exact 9
power fit n=5..15: exact 4.517, Kramers 4.580
largest misfit of exact power fit: 2.5 %
fit extrapolated to n=80: 2.3152e-02 s, ratio to exact 0.717
n=30 tau from leading logarithm alone: 3.0249e-04 s
n=30 exact branching to n'=1: 0.1605
n=30 exact branching to n'=29: 0.0823
n=30 arithmetic mean of lifetimes: 1.1242e-03 s
exponent of arithmetic mean, 40 to 80: 5.000
success
```
